\textbf{Lecturer:} Interband transitions amplify light of photon energy $E$ when stimulated emission outpaces absorption. If the conduction band is filled up to a quasi-Fermi level $F_c$ and the valence band up to $F_v$, both at one temperature $T$, this happens for $E<F_c-F_v$. With a gap $E_g$ the gain window is therefore $E_g<E<F_c-F_v$. This is the Bernard--Duraffourg condition.

\textbf{Student:} I don't believe it yet. The valence band is packed with electrons ready to absorb. How can a few electrons in the conduction band outvote them?

\textbf{Lecturer:} We will count both processes. First, the premises.
\begin{enumerate}
\item Electrons occupy independent band states. Valence states lie at or below $E_v$, conduction states at or above $E_c$, with none in between, and $E_g=E_c-E_v>0$.
\item The light is a weak, monochromatic classical field, so that Fermi's golden rule gives the transition rates. Populations are held fixed while the rates are calculated.
\item At the instant considered, each band has a Fermi distribution, both with the same $T>0$, and different states are occupied independently.
\item We count interband transitions driven by the field. Spontaneous emission and other losses are not part of the balance.
\end{enumerate}
Energies are electron energies, counted upwards. A pair consists of a valence state at $E_1$ and a conduction state at $E_2$. Both occupations refer to electrons:
\begin{equation}
f_c(E_2)=\frac{1}{1+e^{(E_2-F_c)/k_BT}},\qquad
f_v(E_1)=\frac{1}{1+e^{(E_1-F_v)/k_BT}} .
\end{equation}
So $1-f_v$ is the probability of finding a hole in the valence state.

\textbf{Student:} Then start with one pair. Why should the field push an electron down as readily as up?

\textbf{Lecturer:} Because the perturbation is Hermitian. Write it as
\begin{equation}
H'(t)=V e^{-i\omega t}+V^\dagger e^{i\omega t},\qquad E=\hbar\omega .
\end{equation}
The first term raises the electron energy by $E$, the second lowers it by $E$. The golden rule gives, for a filled initial and an empty final state,
\begin{align}
w_{1\to2}&=\frac{2\pi}{\hbar}\,|\langle 2|V|1\rangle|^2\,\delta(E_2-E_1-E),\\
w_{2\to1}&=\frac{2\pi}{\hbar}\,|\langle 1|V^\dagger|2\rangle|^2\,\delta(E_1-E_2+E).
\end{align}
The definition of the adjoint says $\langle 1|V^\dagger|2\rangle=\langle 2|V|1\rangle^*$, so the squared magnitudes agree. The delta function is even, so the two delta factors agree as well. Hence $w_{1\to2}=w_{2\to1}$.

\textbf{Student:} That makes the rates equal for an isolated pair. The valence state is still more likely to be full.

\textbf{Lecturer:} That is where the Pauli principle enters. Absorption needs a full lower state and an empty upper state, with probability $f_v(1-f_c)$. Stimulated emission needs a full upper state and an empty lower state, with probability $f_c(1-f_v)$. Label valence states $i$ and conduction states $j$, spin included, and let $\Omega$ be the crystal volume. The rates per volume are
\begin{align}
R_{\rm abs}(E)&=\sum_{i,j}S_{ij}(E)\,f_v(E_i)\,[1-f_c(E_j)],\\
R_{\rm em}(E)&=\sum_{i,j}S_{ij}(E)\,f_c(E_j)\,[1-f_v(E_i)],\\
S_{ij}(E)&=\frac{2\pi}{\hbar\,\Omega}\,|\langle j|V|i\rangle|^2\,\delta(E_j-E_i-E)\ge 0 .
\end{align}
For a large crystal the sums over closely spaced states are read as integrals. Subtract them. The products $f_cf_v$ cancel:
\begin{equation}
R_{\rm em}-R_{\rm abs}=\sum_{i,j}S_{ij}(E)\,[f_c(E_j)-f_v(E_i)] .
\end{equation}
This answers your first objection. A full valence state cannot receive an electron, but what decides the net contribution of a pair is whether its upper state is more likely to be filled than its lower one.

\textbf{Student:} So you need $f_c(E_2)>f_v(E_1)$. But these are two functions at two different energies. How does that turn into a statement about $E$ alone?

\textbf{Lecturer:} Abbreviate
\begin{equation}
a=\frac{E_2-F_c}{k_BT},\qquad b=\frac{E_1-F_v}{k_BT} .
\end{equation}
Put the difference over a common denominator:
\begin{equation}
f_c-f_v=\frac{1}{1+e^a}-\frac{1}{1+e^b}
=\frac{e^b-e^a}{(1+e^a)(1+e^b)} .
\end{equation}
The denominator is positive, and the exponential increases with its argument. So $f_c>f_v$ holds if and only if $b>a$. Since both arguments have the same positive denominator $k_BT$,
\begin{equation}
b>a\iff E_1-F_v>E_2-F_c\iff E_2-E_1<F_c-F_v .
\end{equation}
The delta function sets $E_2-E_1=E$. Hence
\begin{equation}
f_c(E_2)>f_v(E_1)\iff E<F_c-F_v .
\end{equation}
The individual energies have dropped out.

\textbf{Student:} For one pair. At the same photon energy there may be many pairs, some with $E_2$ near the band edge and some with $E_2$ high up. Couldn't the strongly coupled ones absorb while the weakly coupled ones emit?

\textbf{Lecturer:} No, and we can prove more than equality of sign. From the Fermi functions,
\begin{equation}
\frac{f_c}{1-f_c}=e^{-a},\qquad \frac{1-f_v}{f_v}=e^{b} .
\end{equation}
Multiply the two relations and insert $b-a=(F_c-F_v-E)/k_BT$:
\begin{equation}
\frac{f_c(1-f_v)}{f_v(1-f_c)}=\exp\!\left(\frac{F_c-F_v-E}{k_BT}\right).
\end{equation}
The right-hand side is the same for each pair with energy difference $E$. In the sum for $R_{\rm em}$ it can therefore be pulled out in front, whatever the weights $S_{ij}$:
\begin{equation}
R_{\rm em}(E)=\exp\!\left(\frac{F_c-F_v-E}{k_BT}\right)R_{\rm abs}(E) .
\end{equation}
Densities of states and matrix elements change both rates, but not their ratio.

\textbf{Student:} A ratio says nothing if both rates vanish. And your inequality is satisfied by a photon with half the gap energy. Does that photon see gain?

\textbf{Lecturer:} It does not, because the rates then vanish. By the first premise each pair has $E_2-E_1\ge E_c-E_v=E_g$. For $E<E_g$ no pair satisfies the delta function, so $R_{\rm em}=R_{\rm abs}=0$. The lower edge of the window comes from the states, the upper edge from their occupation.

To turn the rates into gain, follow a beam of intensity $I$ through a thickness $dz$. Each net emission adds an energy $E$ to the beam, so
\begin{equation}
g(E)=\frac{1}{I}\frac{dI}{dz}=\frac{E}{I}\,(R_{\rm em}-R_{\rm abs})
=\frac{E\,R_{\rm abs}}{I}\left[\exp\!\left(\frac{F_c-F_v-E}{k_BT}\right)-1\right].
\end{equation}
At $T>0$ both $f_v$ and $1-f_c$ are positive, so $R_{\rm abs}>0$ wherever coupled pairs exist. There, $g>0$ if and only if $E<F_c-F_v$.

\textbf{Student:} Show me that coupled pairs exist just above $E_g$. Otherwise your window might have holes in it.

\textbf{Lecturer:} That needs a band model. Take parabolic band edges at the same point of $k$-space, with masses $m_c$ and $m_v$, and transitions that conserve $\mathbf k$ with nonzero coupling:
\begin{equation}
E_2=E_c+\frac{\hbar^2k^2}{2m_c},\quad
E_1=E_v-\frac{\hbar^2k^2}{2m_v},\quad
E=E_g+\frac{\hbar^2k^2}{2m_r},\quad
\frac1{m_r}=\frac1{m_c}+\frac1{m_v}.
\end{equation}
With two spin states, the number of pairs per volume with wave number below $k$ is
\begin{equation}
\frac{2}{(2\pi)^3}\,\frac{4\pi k^3}{3}=\frac{k^3}{3\pi^2}
=\frac{1}{3\pi^2}\left[\frac{2m_r(E-E_g)}{\hbar^2}\right]^{3/2} .
\end{equation}
Its derivative with respect to $E$ is the density of pairs,
\begin{equation}
\rho_r(E)=\frac{1}{2\pi^2}\left(\frac{2m_r}{\hbar^2}\right)^{3/2}\sqrt{E-E_g},\qquad E>E_g .
\end{equation}
It is positive above the gap and goes to zero at $E=E_g$. In this model the gain region is thus the open interval
\begin{equation}
E_g<E<F_c-F_v .
\end{equation}
If $F_c-F_v\le E_g$, the interval is empty. In other band models a photon energy at which the coupling vanishes has no gain, and there is still no gain at or above $F_c-F_v$.

\textbf{Student:} Now I object to the common temperature. A pump pulse may leave electrons and holes with different temperatures.

\textbf{Lecturer:} Then the third premise fails, and the condition changes. Let the electrons in the conduction band have temperature $T_c$ and the valence band $T_v$. The comparison of the two exponents now reads
\begin{equation}
f_c>f_v\iff \frac{E_2-F_c}{T_c}<\frac{E_1-F_v}{T_v} .
\end{equation}
Measure the quasi-Fermi levels from the band edges, $\mu_c=F_c-E_c$ and $\mu_v=E_v-F_v$. For the vertical pairs above, $E_2-E_c=(m_r/m_c)(E-E_g)$ and $E_v-E_1=(m_r/m_v)(E-E_g)$. Insert these and collect the terms with $E-E_g$:
\begin{equation}
E-E_g<\frac{\mu_c/T_c+\mu_v/T_v}{m_r/(m_cT_c)+m_r/(m_vT_v)} .
\end{equation}
For $T_c=T_v$ the denominator is $1/T_c$, because $m_r/m_c+m_r/m_v=1$, and we recover $E-E_g<\mu_c+\mu_v$, that is, $E<F_c-F_v$. For equal masses but different temperatures, the limit on the right exceeds $\mu_c+\mu_v$ by
\begin{equation}
\frac{(\mu_c-\mu_v)(T_v-T_c)}{T_c+T_v} ,
\end{equation}
which can have either sign. The masses and temperatures then matter. The simple condition applies once the carriers share one temperature.

\textbf{Student:} Fine. But you said densities of states don't matter. If I fix the number of carriers instead of $F_c-F_v$, surely they do.

\textbf{Lecturer:} They do, because they determine the quasi-Fermi levels. The counting that gave $\rho_r$ gives the conduction-band density of states when $m_r$ is replaced by $m_c$ and $E-E_g$ by $\varepsilon=E_2-E_c$. Let $\eta_c=\mu_c/k_BT$ and $u=\varepsilon/k_BT$. The electron density is
\begin{equation}
n=\frac{1}{2\pi^2}\left(\frac{2m_ck_BT}{\hbar^2}\right)^{3/2}\int_0^\infty\frac{\sqrt u\,du}{1+e^{u-\eta_c}}
=N_c\,\mathcal F_{1/2}(\eta_c),
\end{equation}
with
\begin{equation}
N_c=2\left(\frac{m_ck_BT}{2\pi\hbar^2}\right)^{3/2},\qquad
\mathcal F_{1/2}(\eta)=\frac{2}{\sqrt\pi}\int_0^\infty\frac{\sqrt u\,du}{1+e^{u-\eta}} .
\end{equation}
For holes, $1-f_v$ has the same form in terms of $E_v-E_1$, so $p=N_v\,\mathcal F_{1/2}(\eta_v)$, with $\eta_v=\mu_v/k_BT$ and $m_v$ in place of $m_c$. The separation of the levels follows:
\begin{equation}
F_c-F_v=E_g+k_BT(\eta_c+\eta_v) .
\end{equation}

\textbf{Student:} Then give me a case with a pump pulse.

\textbf{Lecturer:} Take a model of an undoped CsPbBr$_3$ film with the parabolic bands above. Its gap of 2.3 eV, its masses of 0.15 and 0.2 free-electron masses for electrons and holes, and the common carrier temperature of 300 K after the pulse are assumed. The results therefore belong to the model. The film is 100 nm thick, and a pulse with photon energy $E_p=$ 3.1 eV deposits an absorbed energy of $J=$ 0.2 J/m$^2$. We also assume that each absorbed photon leaves one electron--hole pair, that the pairs spread evenly through the thickness $d$, and that none has recombined yet. Then
\begin{equation}
n=p=\frac{J}{E_p\,d} ,
\end{equation}
which is 4.03 × 10¹⁸ cm$^{-3}$.

Solving the two density equations gives $\eta_c=$ 1.96 and $\eta_v=$ 1.20. The quasi-Fermi levels are 2.382 eV apart, so the gain window runs from 2.3 eV to 2.382 eV, a width of 81.7 meV.

\textbf{Student:} Check it with the occupations, not with the formula you want to prove.

\textbf{Lecturer:} For vertical pairs at the middle of the window, at its upper edge, and half a window width above that edge, the Fermi functions give:

\begin{center}
\begin{tabular}{cccc}
$E$ (eV) & $f_c(E_2)$ & $f_v(E_1)$ & $R_{\rm em}/R_{\rm abs}$\\ \hline
2.341 & 0.742 & 0.371 & 4.86\\
2.382 & 0.538 & 0.538 & 1.00\\
2.423 & 0.320 & 0.696 & 0.206
\end{tabular}
\end{center}

In the first row the upper state is the more likely to be filled, and emission wins. In the second row the occupations are equal and the film is transparent as far as interband transitions go. In the third row absorption wins. The pump photon energy also lies above the window, so the same carrier distribution still absorbs pump light.

\textbf{Student:} Would half the absorbed pulse energy still open a window?

\textbf{Lecturer:} The window opens where $F_c-F_v=E_g$, hence where $\eta_v=-\eta_c$. With $n=p$ this means
\begin{equation}
N_c\,\mathcal F_{1/2}(\eta_c)=N_v\,\mathcal F_{1/2}(-\eta_c) .
\end{equation}
The solution is $\eta_c=$ 0.273, at a density of 1.38 × 10¹⁸ cm$^{-3}$. Multiplying by $E_pd$ gives an absorbed energy of 0.0684 J/m$^2$. Since $\mathcal F_{1/2}$ increases with its argument, both $\eta_c$ and $\eta_v$ rise with density, and any larger density keeps the window open. Half of our pulse energy exceeds this value, so the answer is yes, under the same assumptions.